# Rare-earth anisotropy K1 of Sm in RCo5 and Nd in R2Fe14B: a numerical check

```python
# Result under test: for H = -Delta n.J + sum B_nm O_nm in one multiplet J, to first order in
# the crystal field F(theta) = K1 sin^2 + K2 sin^4 + K3 sin^6 (+ non-axial terms) with
# K1 = -(3/2)B20<O20> - 5 B40<O40> - (21/2)B60<O60>; <> = exchange-only thermal average along n.
# O_n0 Stevens operators; B_n0 = theta_n A_n0<r^n>; theta_2,4,6 = alpha,beta,gamma;
# Delta = 2|g-1| muB Bex; energies in kelvin; A2,A4,A6 stand for A_n0<r^n>.
import numpy as np, sympy as sp, scipy.sparse as sps
from fractions import Fraction as Fr
from itertools import combinations
from math import factorial, sqrt, sin, cos, pi, asin, log2, degrees
from scipy.special import lpmv, logsumexp, erfc, eval_legendre
from scipy.optimize import brentq, minimize_scalar
from scipy import constants as sc

RANKS = (2, 4, 6); CN = {2: 2, 4: 8, 6: 16}
mpow = np.linalg.matrix_power

def stevens(n, J, M):
    X = J*(J+1)
    if n == 2: return 3*M**2 - X
    if n == 4: return 35*M**4 - (30*X-25)*M**2 + 3*X**2 - 6*X
    return (231*M**6 - (315*X-735)*M**4 + (105*X**2-525*X+294)*M**2
            - 5*X**3 + 40*X**2 - 60*X)

def ang(J):
    J = float(J); M = J - np.arange(int(round(2*J))+1)
    return M, np.diag(np.sqrt(J*(J+1) - M[1:]*(M[1:]+1)), 1)

def along(J, th, ph=0.0):
    M, Jp = ang(J)
    return cos(th)*np.diag(M) + 0.5*sin(th)*(np.exp(-1j*ph)*Jp + np.exp(1j*ph)*Jp.T)

def avgO(n, J, x):          # x = Delta/T, None means T = 0
    M, _ = ang(J); O = stevens(n, float(J), M)
    if x is None: return O[0]
    w = np.exp(x*(M-M[0])); return float(w @ O/w.sum())

def free(H, T):
    e = np.linalg.eigvalsh(H)
    return e[0] if T == 0 else -T*logsumexp(-e/T)

def k1_exact(Hs, T):        # sin^2 coefficient of the site-averaged exact free energy
    F = lambda s: np.mean([free(H(asin(sqrt(s))), T) for H in Hs])
    s = 1e-4; F0 = F(0.0)
    return 2*(F(s)-F0)/s - (F(2*s)-F0)/(2*s)

def k_formula(B, J, D, T):
    t = {n: B.get(n, 0.0)*avgO(n, J, None if T == 0 else D/T) for n in RANKS}
    return (-1.5*t[2]-5*t[4]-10.5*t[6], 35/8*t[4]+189/8*t[6], -231/16*t[6])

def axial(B, J):
    return np.diag(sum(b*stevens(n, float(J), ang(J)[0]) for n, b in B.items()))

def ham(V, J, D, ph=0.0):
    return lambda th: -D*along(J, th, ph) + V

# Legendre polynomials in s = sin^2(theta); one-electron Stevens factors from the m = 3 orbital
x, s = sp.symbols('x s'); th_l = {}
for n in RANKS:
    p = sp.expand(sp.expand(sp.legendre(n, x)).subs(x, sp.sqrt(1-s)))
    assert p.coeff(s, 1) == -sp.Rational(n*(n+1), 4)
    print(f"P{n}(cos) = {p}  (s = sin^2)")
    wt = sp.expand((1-x**2)**3)
    q = sp.integrate(sp.expand(wt*CN[n]*sp.legendre(n, x)), (x, -1, 1))/sp.integrate(wt, (x, -1, 1))
    th_l[n] = Fr(int(q.p), int(q.q))/stevens(n, 3, 3)
print("one f electron: alpha, beta, gamma =", *[str(th_l[n]) for n in RANKS])

# Tensor operators from commutators: Stevens form, rotation law, stretched-state values
for J in (4.0, 4.5):
    M, Jp = ang(J); Jm = Jp.T
    for n in RANKS:
        T = {n: mpow(Jp, n)}
        for m in range(n, 0, -1):
            T[m-1] = (Jm@T[m] - T[m]@Jm)/sqrt((n+m)*(n-m+1))
        O = stevens(n, J, M); scale = O[0]/T[0][0, 0]
        assert np.allclose(scale*T[0], np.diag(O), atol=1e-7)
        assert abs(O[0] - CN[n]*factorial(int(2*J))/2**n/factorial(int(2*J)-n)) < 1e-9
        assert abs(J/2*(O[1]-O[0]) + n*(n+1)/4*O[0]) < 1e-8
        for th, ph in ((0.4, 0.3), (1.2, 2.0)):
            e, U = np.linalg.eigh(along(J, th, ph)); w = np.exp(0.7*e)
            rho = (U*(w/w.sum())) @ U.conj().T; a = avgO(n, J, 0.7)
            for m in range(n+1):
                C = sqrt(factorial(n-m)/factorial(n+m))*lpmv(m, n, cos(th))*np.exp(1j*m*ph)
                assert abs(scale*np.trace(rho@T[m]) - a*C) < 1e-7
            assert abs(np.trace(rho@(T[n]+T[n].T))/2 - a/CN[n]*sin(th)**n*cos(n*ph)) < 1e-7
assert np.allclose(stevens(6, 2.5, ang(2.5)[0]), 0)

# Stevens factors: rational route versus diagonalisation in the space of f^n determinants
gx, gw = np.polynomial.legendre.leggauss(20)
q1 = {n: {m: (gw*lpmv(abs(m), 3, gx)**2*CN[n]*eval_legendre(n, gx)).sum()
          / (gw*lpmv(abs(m), 3, gx)**2).sum() for m in range(-3, 4)} for n in RANKS}

def determinant_route(ne, J):
    dets = [frozenset(c) for c in combinations(range(14), ne)]   # orbital p = 2(m+3)+spin
    idx = {d: i for i, d in enumerate(dets)}; N = len(dets)
    Lp, Sp = sps.lil_matrix((N, N)), sps.lil_matrix((N, N))
    for d, i in idx.items():
        for p in d:
            m = p//2 - 3
            if m < 3 and p+2 not in d:
                Lp[idx[d-{p} | {p+2}], i] = (-1 if p+1 in d else 1)*sqrt(12-m*(m+1))
            if p % 2 == 0 and p+1 not in d:
                Sp[idx[d-{p} | {p+1}], i] = 1.0
    Lp, Sp = Lp.tocsr(), Sp.tocsr()
    lz = np.array([sum(p//2-3 for p in d) for d in dets], float)
    sz = np.array([sum(p % 2-0.5 for p in d) for d in dets])
    L2 = Lp.T@Lp + sps.diags(lz*lz+lz); S2 = Sp.T@Sp + sps.diags(sz*sz+sz)
    LS = sps.diags(lz*sz) + 0.5*(Lp@Sp.T + Lp.T@Sp)
    k = np.where(abs(lz+sz-float(J)) < 1e-9)[0]
    cut = lambda A: A.tocsr()[k][:, k].toarray()
    v = np.linalg.eigh(cut(-1000*S2 - L2 + (0.01 if ne < 7 else -0.01)*LS))[1][:, 0]
    assert abs(v@cut(L2+S2+2*LS)@v - float(J*(J+1))) < 1e-6
    Q = {n: v**2 @ np.array([sum(q1[n][p//2-3] for p in dets[i]) for i in k]) for n in RANKS}
    return Q, (v**2 @ sz[k])/float(J)

ion = {}
print("ion n L S J g alpha beta gamma")
for name, ne in zip("Ce Pr Nd Pm Sm Tb Dy Ho Er Tm Yb".split(), (1, 2, 3, 4, 5, 8, 9, 10, 11, 12, 13)):
    xe = ne % 7; L = xe*(7-xe)//2; S = Fr(min(ne, 14-ne), 2); J = L-S if ne < 7 else L+S
    thL = {n: th_l[n]*sum(stevens(n, 3, 3-i) for i in range(xe))/stevens(n, L, L) for n in RANKS}
    wts = {Fr(L): Fr(1)}
    if ne < 7:              # squared coefficients of |J,J> from J+ |J,J> = 0
        ms, c2 = -S, Fr(1)
        while ms < S:
            ml = J-(ms+1); c2 *= (S*(S+1)-ms*(ms+1))/(L*(L+1)-ml*(ml+1)); wts[ml] = c2; ms += 1
    Q = {n: thL[n]*sum(c*stevens(n, L, ml) for ml, c in wts.items())/sum(wts.values()) for n in RANKS}
    thJ = {n: Q[n]/stevens(n, J, J) if 2*J >= n else Fr(0) for n in RANKS}
    g = 1 + (J*(J+1)+S*(S+1)-L*(L+1))/(2*J*(J+1))
    aL = Fr(-2*(7-2*xe), 45*(2*L-1)); X = (J*(J+1)+L*(L+1)-S*(S+1))/2
    f_gen = (6*X*X-3*X-2*L*(L+1)*J*(J+1))/(J*(J+1)*(2*J-1)*(2*J+3))
    f = (L+1)*(2*L+3)/((J+1)*(2*J+3)) if ne < 7 else L*(2*L-1)/(J*(2*J-1))
    assert aL == thL[2] and f == f_gen and aL*f == thJ[2]
    Qd, gm1 = determinant_route(ne, J)
    assert all(abs(Qd[n]-float(thJ[n]*stevens(n, J, J))) < 1e-7 for n in RANKS)
    assert abs(gm1-float(g-1)) < 1e-7 and (Qd[2] > 0) == (xe >= 4)
    ion[name] = dict(L=L, S=S, J=J, g=g, thJ=thJ, thL=thL)
    print(name, ne, L, S, J, g, thJ[2], thJ[4], thJ[6])
print("alpha_L: Nd", ion["Nd"]["thL"][2], " Sm", ion["Sm"]["thL"][2])

# Thermal averages: positivity, high-temperature powers and coefficient
for J in (2.5, 4.5):
    assert all(avgO(2, J, y) > 0 for y in np.logspace(-2, 1.5, 40))
    assert abs(avgO(2, J, 0.01)/(J*(J+1)*(2*J-1)*(2*J+3)*1e-4/30) - 1) < 1e-3
for n in RANKS:
    assert abs(log2(avgO(n, 4.5, 0.02)/avgO(n, 4.5, 0.01)) - n) < 0.02

# Hexagonal lattice of charges q in a background: multipole sum versus Ewald potential, unit q/a^3
def lattice(ca, n1, n3):
    i, j, k = np.mgrid[-n1:n1+1, -n1:n1+1, -n3:n3+1].reshape(3, -1)
    I = np.stack([i, j, k], 1)[(i != 0) | (j != 0) | (k != 0)]
    return I, np.array([[1, 0, 0], [0.5, sqrt(3)/2, 0], [0, 0, ca]])

def a20_sum(ca):
    I, A = lattice(ca, 21, 23); R = I@A; r = np.linalg.norm(R, axis=1)
    return -0.25*np.sum((3*R[:, 2]**2/r**2 - 1)/r**3*np.exp(-(r/10)**6))

def a20_ewald(ca, eta=2.0):
    I, A = lattice(ca, 7, 7); R = I@A; G = I@(2*pi*np.linalg.inv(A).T); G2 = (G*G).sum(1)
    def V(r):               # electron energy; the isotropic self term drops out of the difference
        d = np.linalg.norm(R-r, axis=1)
        return -(np.sum(erfc(eta*d)/d)
                 + 4*pi/np.linalg.det(A)*np.sum(np.exp(-G2/(4*eta**2))*np.cos(G@r)/G2))
    fd = lambda h: (V(np.array([0, 0, h])) - V(np.array([h, 0, 0])))/(3*h*h)
    return (4*fd(0.02) - fd(0.04))/3

for ca in (0.8, 1.6):
    assert abs(a20_sum(ca)-a20_ewald(ca)) < 2e-4
    print(f"hexagonal lattice c/a = {ca}: A20 = {a20_sum(ca):+.4f} q/a^3")
assert a20_ewald(0.8) < 0 < a20_ewald(1.6)
print(f"A20 changes sign at c/a = {brentq(a20_ewald, 0.8, 1.6):.4f}")

# Worked model
Bex, A2, A4, A6, lam, dens = 400.0, 200.0, -40.0, -5.0, 400.0, 1e28
h = sc.physical_constants['Bohr magneton'][0]*Bex/sc.k; conv = sc.k*dens/1e6
print(f"model: Bex = {Bex:.0f} T, muB Bex = {h:.2f} K, |A2| = {A2:.0f} K")
print(f"density {dens*1e-27:.0f} /nm^3: 1 K per ion = {conv:.4f} MJ/m^3")
for nm in ("Sm", "Nd"):
    d = ion[nm]; J = d["J"]; D = d["D"] = 2*abs(float(d["g"])-1)*h
    print(f"{nm}: Delta = {D:.2f} K, Delta/300K = {D/300:.4f}")
    print(f"{nm}: <O20,O40,O60> 0 K:", *[f"{avgO(n, J, None):.0f}" for n in RANKS],
          "; 300 K:", *[f"{avgO(n, J, D/300):.3f}" for n in RANKS])
    for a2 in (-A2, A2):
        B = {2: float(d["thJ"][2])*a2}; H = [ham(axial(B, J), J, D)]
        f0, f3 = k_formula(B, J, D, 0)[0], k_formula(B, J, D, 300)[0]
        e0, e3 = k1_exact(H, 0), k1_exact(H, 300); r = 2*f0/(float(J)*D)
        assert abs(e0 - f0/(1+r)) < 1e-4
        assert all(np.sign(v) == -np.sign(B[2]) for v in (f0, f3, e0, e3))
        print(f"{nm} A2={a2:+.0f} K: B20 = {B[2]:+.4f} K, 2K1/(J Delta) = {r:+.4f}")
        print(f"  K1 formula/exact: 0 K {f0:+.2f}/{e0:+.2f} K, 300 K {f3:+.2f}/{e3:+.2f} K")
        print(f"  K1 formula: 0 K {f0*conv:+.2f}, 300 K {f3*conv:+.2f} MJ/m^3")

d = ion["Nd"]; J, D = d["J"], d["D"]
B = {n: float(d["thJ"][n])*a for n, a in zip(RANKS, (A2, A4, A6))}; V = axial(B, J)
print(f"Nd with A2, A4, A6 = {A2:.0f}, {A4:.0f}, {A6:.0f} K:")
print(f"  B20, B40, B60 = {B[2]:.4f}, {B[4]:.6f}, {B[6]:.7f} K")
for T in (0, 300):
    parts = [k_formula({n: B[n]}, J, D, T)[0] for n in RANKS]; K = k_formula(B, J, D, T)
    print(f"  {T} K: K1 parts n=2,4,6: {parts[0]:+.2f} {parts[1]:+.2f} {parts[2]:+.2f} K")
    print(f"  {T} K: K1,K2,K3 = {K[0]:+.2f} {K[1]:+.2f} {K[2]:+.2f} K, exact K1 = {k1_exact([ham(V, J, D)], T):+.2f} K")
    print(f"  {T} K: K1 = {K[0]*conv:+.2f} MJ/m^3")
K = k_formula(B, J, D, 0)
assert abs(k1_exact([ham(V, J, D)], 0) - K[0]/(1+2*K[0]/(float(J)*D))) < 1e-4
for th in (0.5, 1.0, 1.5):
    u = np.linalg.eigh(along(J, th))[1][:, -1]; s2 = sin(th)**2
    assert abs((u.conj()@V@u).real - V[0, 0] - K[0]*s2 - K[1]*s2**2 - K[2]*s2**3) < 1e-9
opt = lambda fun: degrees(minimize_scalar(fun, bounds=(0, pi/2), method='bounded',
                                          options={'xatol': 1e-8}).x)
c1 = opt(lambda t: K[0]*sin(t)**2 + K[1]*sin(t)**4 + K[2]*sin(t)**6)
c2 = opt(lambda t: free(ham(V, J, D)(t), 0))
T1 = brentq(lambda T: k_formula(B, J, D, T)[0], 5, 400)
T2 = brentq(lambda T: k1_exact([ham(V, J, D)], T), 5, 400)
assert K[0] < 0 < k_formula(B, J, D, 300)[0] and 5 < c2 < 85
print(f"  cone angle at 0 K: formula {c1:.1f} deg, exact {c2:.1f} deg")
print(f"  K1 = 0 at: formula {T1:.1f} K, exact {T2:.1f} K")

# First-order limit with non-axial terms: scale the field by eps, error must be linear in eps
_, Jp = ang(J); Onn = {n: (mpow(Jp, n)+mpow(Jp, n).T)/2 for n in RANKS}
T, ph, B22, B44, B66 = 150.0, 0.3, 1.0, 0.02, 0.005
Kf = k_formula(B, J, D, T)[0]
scaled = lambda Vs, eps: k1_exact([ham(eps*W, J, D, ph) for W in Vs], T)/eps
tet = [V+B22*Onn[2]+B44*Onn[4], V-B22*Onn[2]+B44*Onn[4]]
for Vs, ref in ((tet, Kf), ([V+B66*Onn[6]], Kf),
                (tet[:1], Kf + 0.5*B22*avgO(2, J, D/T)*cos(2*ph))):
    ka, kb = scaled(Vs, 0.01), scaled(Vs, 0.005)
    assert abs(2*kb-ka-ref) < 1e-2 and abs((ka-ref)/(kb-ref) - 2) < 0.1
print(f"limit test T = {T:.0f} K, phi = {ph} rad, B22 = {B22} K, B44 = {B44} K:")
print(f"  formula {Kf:.3f} K; two sites {2*scaled(tet, .005)-scaled(tet, .01):.3f} K;"
      f" one site {2*scaled(tet[:1], .005)-scaled(tet[:1], .01):.3f} K")

# Sm in the whole 6H term: lambda L.S + 2 muB Bex n.S + crystal field acting on L
d = ion["Sm"]; (ML, Lp), (MS, Sp) = ang(d["L"]), ang(d["S"])
LS = np.kron(np.diag(ML), np.diag(MS)) + 0.5*(np.kron(Lp, Sp.T) + np.kron(Lp.T, Sp))
def term(lm, A):
    W = np.kron(axial({n: float(d["thL"][n])*a for n, a in A.items()}, d["L"]), np.eye(len(MS)))
    return [lambda th: lm*LS + W + 2*h*np.kron(np.eye(len(ML)), along(d["S"], th))]
eLS = np.unique(np.round(np.linalg.eigvalsh(LS), 6))
print(f"Sm J-mixing: lambda = {lam:.0f} K, gap J=5/2 to 7/2 = {lam*(eLS[1]-eLS[0]):.0f} K, A2 = {-A2:.0f} K")
for T in (0, 300):
    one = k1_exact([ham(axial({2: -A2*float(d["thJ"][2])}, d["J"]), d["J"], d["D"])], T)
    mix = k1_exact(term(lam, {2: -A2}), T); mix6 = k1_exact(term(lam, {2: -A2, 6: A6}), T)
    assert abs(k1_exact(term(1e6, {2: -A2}), T)/one - 1) < 2e-3   # residual mixing ~ 1/lambda
    assert mix > 0 and abs(mix6-mix) > 1e-3
    print(f"  {T} K: K1 one multiplet {one:.2f} K, mixed {mix:.2f} K ({mix*conv:.2f} MJ/m^3),"
          f" shift from A6={A6:.0f} K: {mix6-mix:+.3f} K")
print("all tests passed")
```

Printed output:

```
P2(cos) = 1 - 3*s/2  (s = sin^2)
P4(cos) = 35*s**2/8 - 5*s + 1  (s = sin^2)
P6(cos) = -231*s**3/16 + 189*s**2/8 - 21*s/2 + 1  (s = sin^2)
one f electron: alpha, beta, gamma = -2/45 2/495 -4/3861
ion n L S J g alpha beta gamma
Ce 1 3 1/2 5/2 6/7 -2/35 2/315 0
Pr 2 5 1 4 4/5 -52/2475 -4/5445 272/4459455
Nd 3 6 3/2 9/2 8/11 -7/1089 -136/467181 -1615/42513471
Pm 4 6 2 4 3/5 14/1815 952/2335905 2584/42513471
Sm 5 5 5/2 5/2 2/7 13/315 26/10395 0
Tb 8 3 3 6 3/2 -1/99 2/16335 -1/891891
Dy 9 5 5/2 15/2 4/3 -2/315 -8/135135 4/3864861
Ho 10 6 2 8 5/4 -1/450 -1/30030 -5/3864861
Er 11 6 3/2 15/2 6/5 4/1575 2/45045 8/3864861
Tm 12 5 1 6 7/6 1/99 8/49005 -5/891891
Yb 13 3 1/2 7/2 8/7 2/63 -2/1155 4/27027
alpha_L: Nd -2/495  Sm 2/135
hexagonal lattice c/a = 0.8: A20 = -0.7568 q/a^3
hexagonal lattice c/a = 1.6: A20 = +1.2456 q/a^3
A20 changes sign at c/a = 0.9373
model: Bex = 400 T, muB Bex = 268.69 K, |A2| = 200 K
density 10 /nm^3: 1 K per ion = 0.1381 MJ/m^3
Sm: Delta = 383.84 K, Delta/300K = 1.2795
Sm: <O20,O40,O60> 0 K: 10 60 0 ; 300 K: 6.252 15.034 0.000
Sm A2=-200 K: B20 = -8.2540 K, 2K1/(J Delta) = +0.2580
  K1 formula/exact: 0 K +123.81/+98.41 K, 300 K +77.40/+71.63 K
  K1 formula: 0 K +17.09, 300 K +10.69 MJ/m^3
Sm A2=+200 K: B20 = +8.2540 K, 2K1/(J Delta) = -0.2580
  K1 formula/exact: 0 K -123.81/-166.87 K, 300 K -77.40/-82.62 K
  K1 formula: 0 K -17.09, 300 K -10.69 MJ/m^3
Nd: Delta = 146.56 K, Delta/300K = 0.4885
Nd: <O20,O40,O60> 0 K: 36 1512 15120 ; 300 K: 12.067 75.068 69.459
Nd A2=-200 K: B20 = +1.2856 K, 2K1/(J Delta) = -0.2105
  K1 formula/exact: 0 K -69.42/-87.93 K, 300 K -23.27/-23.47 K
  K1 formula: 0 K -9.58, 300 K -3.21 MJ/m^3
Nd A2=+200 K: B20 = -1.2856 K, 2K1/(J Delta) = +0.2105
  K1 formula/exact: 0 K +69.42/+57.35 K, 300 K +23.27/+22.97 K
  K1 formula: 0 K +9.58, 300 K +3.21 MJ/m^3
Nd with A2, A4, A6 = 200, -40, -5 K:
  B20, B40, B60 = -1.2856, 0.011644, 0.0001899 K
  0 K: K1 parts n=2,4,6: +69.42 -88.03 -30.15 K
  0 K: K1,K2,K3 = -48.76 +144.88 -41.46 K, exact K1 = -57.23 K
  0 K: K1 = -6.73 MJ/m^3
  300 K: K1 parts n=2,4,6: +23.27 -4.37 -0.14 K
  300 K: K1,K2,K3 = +18.76 +4.14 -0.19 K, exact K1 = +17.88 K
  300 K: K1 = +2.59 MJ/m^3
  cone angle at 0 K: formula 25.3 deg, exact 26.3 deg
  K1 = 0 at: formula 94.6 K, exact 100.5 K
limit test T = 150 K, phi = 0.3 rad, B22 = 1.0 K, B44 = 0.02 K:
  formula 18.941 K; two sites 18.941 K; one site 28.719 K
Sm J-mixing: lambda = 400 K, gap J=5/2 to 7/2 = 1400 K, A2 = -200 K
  0 K: K1 one multiplet 98.41 K, mixed 122.55 K (16.92 MJ/m^3), shift from A6=-5 K: -6.702 K
  300 K: K1 one multiplet 71.63 K, mixed 87.74 K (12.11 MJ/m^3), shift from A6=-5 K: -1.059 K
all tests passed
```
